# How strongly do two distant dipoles in a liquid still feel each other?

## Problem

Model liquid acetonitrile as an infinite, isotropic, classical fluid of identical rigid point dipoles with short-range cores. The molecules are not polarisable. The temperature is 300 K. The assumed model parameters are:

| Quantity | Assumed value |
|---|---|
| dipole moment $\mu$ | 1.3 × 10⁻²⁹ C m |
| number density $\rho$ | 11 nm⁻³ |
| relative permittivity $\varepsilon$ | 35 |

Let $\mathbf s_1,\mathbf s_2$ be unit vectors along two dipoles and $\hat{\mathbf r}$ the unit vector joining their centres. Expand the pair correlation $h=g-1$ as

$$h(12)=h^{000}(r)+h^{110}(r)\,\mathbf s_1\!\cdot\mathbf s_2+h^{112}(r)\,D+\dots,$$

$$D=3(\mathbf s_1\!\cdot\hat{\mathbf r})(\mathbf s_2\!\cdot\hat{\mathbf r})-\mathbf s_1\!\cdot\mathbf s_2 .$$

Assume that $r^3h^{112}(r)$ is bounded and tends to a constant $A$, while all other components of $h$ fall faster than $r^{-3}$.

1. Derive $A$ and compute it.
2. Find the effective dipole moment that governs the potential of mean force at long range.
3. Evaluate the leading term of that potential at $r=$ 3 nm for two dipoles in line, head to tail.

## Solution

### Step 1. Let a field probe the fluid

Apply a weak static field $\mathbf E_0$ of wavevector $\mathbf k$, coupled to the polarisation $\mathbf P$ by the energy $-\int\mathbf P\cdot\mathbf E_0\,d^3r$. This probing field may have a curl. The polarisation creates its own electrostatic field, $-\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf P)/\varepsilon_0$.

**Predict:** which part of $\mathbf P$ is weakened by that field, the part along $\mathbf k$ or the part across it?

The part along $\mathbf k$. We assume that for $k\to0$ the fluid obeys $\mathbf P=\varepsilon_0(\varepsilon-1)\mathbf E$, with $\mathbf E$ the total field. Across $\mathbf k$, $E=E_0$, so

$$P_T=\varepsilon_0(\varepsilon-1)E_0 .$$

Along $\mathbf k$, $E=E_0-P_L/\varepsilon_0$, which gives

$$P_L=\varepsilon_0\,\frac{\varepsilon-1}{\varepsilon}\,E_0 .$$

The difference between the two response coefficients is

$$\chi_L-\chi_T=\varepsilon_0\left[\frac{\varepsilon-1}{\varepsilon}-(\varepsilon-1)\right]=-\varepsilon_0\frac{(\varepsilon-1)^2}{\varepsilon}. \tag{1}$$

The volume is made infinite before $k\to0$, so no sample surface enters.

### Step 2. Express the same response through pairs

Classical linear response relates the coefficients to equilibrium fluctuations:

$$\chi_{ab}=\frac{\langle M_a(\mathbf k)M_b(-\mathbf k)\rangle}{VkT},\qquad \mathbf M(\mathbf k)=\mu\sum_i\mathbf s_i e^{-i\mathbf k\cdot\mathbf r_i}.$$

Here $k$ in $kT$ is Boltzmann's constant; elsewhere $k=|\mathbf k|$. Separate each molecule's correlation with itself from the pairs:

$$\chi_{ab}=\frac{\rho\mu^2}{kT}\left[\frac{\delta_{ab}}3+\rho\int d^3r\,e^{-i\mathbf k\cdot\mathbf r}\langle s_{1a}s_{2b}h(12)\rangle_{\text{angles}}\right].$$

**Predict:** which terms of $h$ survive the average over both orientations?

Only those linear in each dipole direction. Since $\langle s_as_c\rangle=\delta_{ac}/3$ for each molecule,

$$\langle s_{1a}s_{2b}h\rangle=\frac19\left[h^{110}\delta_{ab}+h^{112}(3\hat r_a\hat r_b-\delta_{ab})\right].$$

The Fourier transform of the last term has the form $\tilde h^{112}(k)(3\hat k_a\hat k_b-\delta_{ab})$, where

$$\tilde h^{112}(k)=-4\pi\int_0^\infty r^2j_2(kr)\,h^{112}(r)\,dr$$

and $j_2$ is a spherical Bessel function. The tensor factor is $2$ along $\mathbf k$ and $-1$ across it. Subtracting removes the self term and $h^{110}$:

$$\chi_L-\chi_T=\frac{\rho\mu^2}{9kT}\,3\rho\,\tilde h^{112}=3\varepsilon_0\,y\rho\,\tilde h^{112},\qquad y=\frac{\rho\mu^2}{9\varepsilon_0kT}. \tag{2}$$

### Step 3. Read the tail from small $k$

**Predict:** $j_2(kr)$ vanishes at fixed $r$ as $k\to0$. Must $\tilde h^{112}$ vanish too?

No, because the tail contributes at distances that grow as $1/k$. Put $x=kr$:

$$\tilde h^{112}(k)=-4\pi\int_0^\infty\frac{j_2(x)}{x}\left[r^3h^{112}(r)\right]_{r=x/k}dx .$$

The bracket is bounded and tends to $A$ for every $x>0$, and $j_2(x)/x$ is absolutely integrable. The limit may therefore be taken under the integral. An antiderivative of $j_2/x$ is $-j_1/x$, and $j_1/x$ goes from $1/3$ at $x=0$ to zero at infinity. Hence

$$\int_0^\infty\frac{j_2(x)}x\,dx=\frac13,\qquad \tilde h^{112}(k\to0)=-\frac{4\pi A}{3}. \tag{3}$$

Insert (3) into (2) and equate the result to (1):

$$-4\pi\varepsilon_0y\rho A=-\varepsilon_0\frac{(\varepsilon-1)^2}{\varepsilon}.$$

Therefore

$$\boxed{h^{112}(r)\to\frac{A}{r^3},\qquad A=\frac{(\varepsilon-1)^2}{4\pi\varepsilon\rho y}}$$

Now the numbers. The thermal energy is $kT=$ 4.14 × 10⁻²¹ J, the density is 1.10 × 10²⁸ m⁻³, and $\varepsilon_0=$ 8.85 × 10⁻¹² C V⁻¹ m⁻¹. In $y$, the numerator has units m⁻³ (C m)² = C² m⁻¹. The denominator has units C V⁻¹ m⁻¹ J = C² m⁻¹, because 1 J = 1 C V. So $y$ is a pure number:

$y=$ 5.63.

The factor $1/\rho$ gives $A$ the unit of volume:

$A=$ 0.0424 nm³.

### Step 4. Turn correlation into energy

The potential of mean force is $w=-kT\ln(1+h)$. Since $h\to0$, its leading term is

$$w\to-kT\,\frac{A}{r^3}\,D .$$

**Predict:** if you write this as the energy of two dipoles screened by $1/\varepsilon$, will their moment be $\mu$?

Define $\mu_{\text{eff}}$ by

$$w\to-\frac{\mu_{\text{eff}}^2}{4\pi\varepsilon_0\varepsilon r^3}\,D .$$

Comparison gives $\mu_{\text{eff}}^2=4\pi\varepsilon_0\varepsilon kTA=\varepsilon_0kT(\varepsilon-1)^2/(\rho y)$. The definition of $y$ gives $\varepsilon_0kT=\rho\mu^2/(9y)$, so, taking the positive root,

$$\boxed{\mu_{\text{eff}}=\mu\,\frac{\varepsilon-1}{3y}}$$

For this model, $\mu_{\text{eff}}/\mu=$ 2.01, and

$\mu_{\text{eff}}=$ 2.62 × 10⁻²⁹ C m.

The moment is larger than $\mu$. Using $\mu$ with the factor $1/\varepsilon$ would make the long-range energy too small by a factor of 4.05.

### Step 5. Evaluate the energy

**Predict:** what are the value of $D$ and the sign of $w$ for dipoles in line, head to tail?

Both dipoles point along $\hat{\mathbf r}$, so $D=3-1=2$ and $w$ is negative: the arrangement is favoured. At $r=$ 3 nm the tail gives

$h^{112}=A/r^3=$ 0.00157.

With $kT=$ 25.9 meV,

$w=-2kTA/r^3=$ −0.0812 meV.

Two bare dipoles $\mu$ in vacuum, at the same distance and in the same arrangement, would have an energy of −0.702 meV. The ratio of the liquid value to the vacuum value is

$$\frac{w}{u_{\text{vac}}}=\frac1\varepsilon\left(\frac{\varepsilon-1}{3y}\right)^2,$$

which equals 0.116 here.

**Last prediction:** turn both dipoles so that they are parallel to each other and perpendicular to $\hat{\mathbf r}$. What changes?

Now $D=-1$. The leading energy changes sign and halves in magnitude, to 0.0406 meV.

## Answers

1. $A=$ 0.0424 nm³
2. $\mu_{\text{eff}}=$ 2.62 × 10⁻²⁹ C m
3. $w=$ −0.0812 meV